# Diagonal Wigner 3j symbols as discrete Chebyshev polynomials: verification in Python

```python
"""
Result under test, for 0 <= k <= 2j and Condon-Shortley phases:
  (j k j; -m 0 m) = (-1)^(j-m) sqrt((2j-k)!/(2j+k+1)!) t_k(j+m; 2j+1)
with the discrete Chebyshev polynomial
  t_k(x; N) = (1/k!) Delta^k [ x(x-1)..(x-k+1) (x-N)(x-N-1)..(x-N-k+1) ].
Special cases: t_1 is proportional to m, t_2 to 3m^2 - j(j+1).
Symbols: j angular momentum, m its projection, k rank, x = j+m grid index,
N = 2j+1 number of grid points, Delta forward difference.
The 3j symbols are built from coupled states by ladder operators.
The example resolves the levels of a j = 5/2 electron into ranks.
"""
from math import comb, factorial, prod, sqrt
import numpy as np
import sympy as sp
from sympy.physics.wigner import wigner_3j
from scipy.special import lpmv, eval_legendre
from scipy.constants import e, epsilon_0, pi, angstrom, physical_constants


def ladder(twice_j):
    """Projections in ascending order and the raising matrix."""
    j = twice_j / 2
    m = np.arange(twice_j + 1) - j
    raising = np.diag(np.sqrt((j - m[:-1]) * (j + m[:-1] + 1)), -1)
    return m, raising


def symbols_from_definition(twice_j, k):
    """All (j k j; -m 0 m), from |k k> lowered to |k 0> in the j x j space."""
    m, up = ladder(twice_j)
    n = twice_j + 1
    total_up = np.kron(up, np.eye(n)) + np.kron(np.eye(n), up)
    total_m = np.add.outer(m, m).ravel()
    sector = np.flatnonzero(np.isclose(total_m, k))
    null_vector = np.linalg.svd(total_up[:, sector])[2][-1]
    state = np.zeros(n * n)
    state[sector] = null_vector
    state *= np.sign(state[(n - 1) * n + k])  # Condon-Shortley phase
    for _ in range(k):
        state = total_up.T @ state
        state /= np.linalg.norm(state)
    x = np.arange(n)
    return state.reshape(n, n)[x, n - 1 - x] / sqrt(2 * k + 1)


def falling(x, k):
    return prod(x - i for i in range(k))


def kth_difference(k, x, N):
    return sum((-1) ** (k - i) * comb(k, i)
               * falling(x + i, k) * falling(x + i - N, k)
               for i in range(k + 1))


def chebyshev(k, N):
    """Integer values of t_k on the grid x = 0..N-1."""
    return [kth_difference(k, x, N) // factorial(k) for x in range(N)]


# 3j symbols: definition against the closed forms, every rank and projection
for twice_j in range(1, 8):
    j, N = twice_j / 2, twice_j + 1
    m = ladder(twice_j)[0]
    x = np.arange(N)
    sign = (-1.0) ** (twice_j - x)
    for k in range(twice_j + 1):
        symbol = symbols_from_definition(twice_j, k)
        J = sp.Rational(twice_j, 2)
        library = [float(wigner_3j(J, k, J, J - i, 0, i - J))
                   for i in range(N)]
        assert np.allclose(symbol, library, atol=1e-11)
        scale = sqrt(factorial(twice_j - k) / factorial(twice_j + k + 1))
        general = sign * scale * np.array(chebyshev(k, N), float)
        assert np.allclose(symbol, general, atol=1e-11)
        if k == 1:
            rank1 = sign * m / sqrt(j * (j + 1) * (2*j + 1))
            assert np.allclose(symbol, rank1, atol=1e-11)
        if k == 2:
            root = sqrt((2*j - 1) * j * (j + 1) * (2*j + 1) * (2*j + 3))
            rank2 = sign * (3 * m**2 - j * (j + 1)) / root
            assert np.allclose(symbol, rank2, atol=1e-11)
        # difference equation on the actual symbols, both ends included
        p = np.concatenate(([0.0], sign * symbol, [0.0]))
        A = np.arange(N + 1) * (N - np.arange(N + 1))
        flow = A * np.diff(p)
        assert np.allclose(np.diff(flow), -k * (k + 1) * p[1:-1], atol=1e-10)
        assert symbol[-1] > 0

# Difference operator acting on powers of m, with symbolic j
ms, js = sp.symbols("m j")


def operator(poly):
    A = (js + ms) * (js - ms + 1)
    step = poly - poly.subs(ms, ms - 1)
    flow = A * step
    return sp.expand(flow.subs(ms, ms + 1) - flow)


for n in range(1, 7):
    image = sp.Poly(operator(ms**n), ms)
    assert image.degree() == n and image.LC() == -n * (n + 1)
quad = 3 * ms**2 - js * (js + 1)
assert sp.expand(operator(ms) + 2 * ms) == 0
assert sp.expand(operator(quad) + 6 * quad) == 0
for k, expected in ((1, 2 * ms), (2, 2 * quad)):
    t_symbolic = kth_difference(k, js + ms, 2 * js + 1) / factorial(k)
    assert sp.expand(t_symbolic - expected) == 0

# Orthogonality, norm, end value and leading coefficient in exact integers
xs, Ns = sp.symbols("x N")
for k in range(5):
    lead = sp.Poly(sp.expand(kth_difference(k, xs, Ns) / sp.factorial(k)), xs)
    assert lead.degree() == k
    assert lead.LC() == sp.Integer(factorial(2 * k)) / factorial(k) ** 2
for N in range(1, 11):
    table = [chebyshev(k, N) for k in range(N)]
    for k in range(N):
        for q in range(k):
            assert sum(a * b for a, b in zip(table[k], table[q])) == 0
        norm = sum(a * a for a in table[k])
        assert norm * (2*k + 1) * factorial(N - k - 1) == factorial(N + k)
        assert table[k][-1] == factorial(N - 1) // factorial(N - 1 - k)
        binomials = sum(comb(i + k, k) * comb(N - 1 - i, k) for i in range(N))
        assert binomials == comb(N + k, 2 * k + 1)
for twice_j in range(1, 12):
    J = sp.Rational(twice_j, 2)
    grid = [i - J for i in range(twice_j + 1)]
    assert sum(v**2 for v in grid) == J * (J + 1) * (2*J + 1) / 3
    assert (sum((3 * v**2 - J * (J + 1))**2 for v in grid)
            == (2*J - 1) * J * (J + 1) * (2*J + 1) * (2*J + 3) / 5)

# Example: l = 2, j = 5/2 electron on a shell, two axial charges, b*Jz
shell_radius, charge_distance, b = 1.0, 3.0, 0.010  # angstrom, angstrom, eV
coulomb = e / (4 * pi * epsilon_0 * angstrom)       # eV angstrom
hartree = physical_constants["Hartree energy in eV"][0]
l, twice_j, N = 2, 5, 6
ml, up_l = ladder(2 * l)
ms_spin, up_s = ladder(1)
up = np.kron(up_l, np.eye(2)) + np.kron(np.eye(2 * l + 1), up_s)
jz = np.diag(np.add.outer(ml, ms_spin).ravel())
j_squared = up.T @ up + jz @ jz + jz
vectors = np.linalg.eigh(j_squared + 0.1 * jz)[1][:, -N:]
m = np.diag(vectors.T @ jz @ vectors)
assert np.allclose(np.diag(vectors.T @ j_squared @ vectors), 35 / 4)
assert np.allclose(m, np.arange(N) - 2.5)

c, weight = np.polynomial.legendre.leggauss(100)
orbital = []
for q in np.abs(ml).astype(int):
    factor = (2*l + 1) / 2 * factorial(l - q) / factorial(l + q)
    orbital.append(factor * lpmv(q, l, c) ** 2)
probability = (vectors**2).reshape(2 * l + 1, 2, N).sum(axis=1)
density = probability.T @ np.array(orbital)
assert np.allclose(density @ weight, 1)
a, R = shell_radius, charge_distance
potential = coulomb * (1 / np.sqrt(a*a + R*R - 2*a*R*c)
                       + 1 / np.sqrt(a*a + R*R + 2*a*R*c))
electrostatic = density @ (weight * potential)
energy = electrostatic + b * m

t = np.array([chebyshev(k, N) for k in range(N)], float)
norms = (t**2).sum(axis=1)
overlaps = t @ energy
component = t[:, -1] * overlaps / norms
stretched = {0: 1.0, 2: -2 / 7, 4: 1 / 21}
predicted = np.zeros(N)
predicted[1] = b * 2.5
for k, mean in stretched.items():
    predicted[k] = 2 * coulomb * a**k / R**(k + 1) * mean
    averages = density @ (weight * eval_legendre(k, c))
    assert np.allclose(averages, mean * t[k] / t[k, -1], atol=1e-12)
assert np.allclose(component, predicted, atol=1e-10)
rebuilt = (predicted / t[:, -1]) @ t
assert np.allclose(rebuilt, energy, atol=1e-10)

print("3j symbols (5/2 k 5/2; -m 0 m), dimensionless, from coupled states")
print("   m      k=1       k=2       k=3       k=4       k=5")
columns = [symbols_from_definition(5, k) for k in range(1, 6)]
for i in range(N):
    print(f"{m[i]:5.1f} " + " ".join(f"{col[i]:9.6f}" for col in columns))
print("Chebyshev values t_k for N=6, m=-5/2 to 5/2; last: sum of squares")
for k in range(N):
    values = " ".join(f"{v:5.0f}" for v in t[k])
    print(f"k={k}: {values}  | {norms[k]:.0f}")
print(f"shell radius a = {a:.1f} angstrom")
print(f"charge distance R = {R:.1f} angstrom")
print(f"coefficient b of Jz = {b:.3f} eV")
print(f"Coulomb constant K = {coulomb:.6f} eV angstrom")
for k in (0, 2, 4):
    strength = 2 * coulomb * a**k / R**(k + 1)
    mean = density[-1] @ (weight * eval_legendre(k, c))
    print(f"k={k}: 2K a^k/R^(k+1) = {strength:.6f} eV, "
          f"<P_k> at m=5/2 = {mean:.6f}")
print("levels: m, electrostatic part (eV), total energy (eV)")
for i in range(N):
    print(f"{m[i]:5.1f}  {electrostatic[i]:.6f}  {energy[i]:.6f}")
print("rank components: sum E t_k (eV), e_k (eV), e_k (hartree)")
for k in range(N):
    s, v, h = (round(float(q), 7) + 0.0
               for q in (overlaps[k], component[k], component[k] / hartree))
    print(f"k={k}: {s:.6f}  {v:.6f}  {h:.7f}")
print("checks complete")
```

It prints:

```
3j symbols (5/2 k 5/2; -m 0 m), dimensionless, from coupled states
   m      k=1       k=2       k=3       k=4       k=5
 -2.5  0.345033 -0.243975  0.140859 -0.062994  0.018993
 -1.5 -0.207020 -0.048795  0.197203 -0.188982  0.094967
 -0.5  0.069007  0.195180 -0.112687 -0.125988  0.189934
  0.5  0.069007 -0.195180 -0.112687  0.125988  0.189934
  1.5 -0.207020  0.048795  0.197203  0.188982  0.094967
  2.5  0.345033  0.243975  0.140859  0.062994  0.018993
Chebyshev values t_k for N=6, m=-5/2 to 5/2; last: sum of squares
k=0:     1     1     1     1     1     1  | 6
k=1:    -5    -3    -1     1     3     5  | 70
k=2:    20    -4   -16   -16    -4    20  | 1344
k=3:   -60    84    48   -48   -84    60  | 25920
k=4:   120  -360   240   240  -360   120  | 403200
k=5:  -120   600 -1200  1200  -600   120  | 3628800
shell radius a = 1.0 angstrom
charge distance R = 3.0 angstrom
coefficient b of Jz = 0.010 eV
Coulomb constant K = 14.399645 eV angstrom
k=0: 2K a^k/R^(k+1) = 9.599764 eV, <P_k> at m=5/2 = 1.000000
k=2: 2K a^k/R^(k+1) = 1.066640 eV, <P_k> at m=5/2 = -0.285714
k=4: 2K a^k/R^(k+1) = 0.118516 eV, <P_k> at m=5/2 = 0.047619
levels: m, electrostatic part (eV), total energy (eV)
 -2.5  9.300653  9.275653
 -1.5  9.643784  9.628784
 -0.5  9.854854  9.849854
  0.5  9.854854  9.859854
  1.5  9.643784  9.658784
  2.5  9.300653  9.325653
rank components: sum E t_k (eV), e_k (eV), e_k (hartree)
k=0: 57.598582  9.599764  0.3527848
k=1: 0.350000  0.025000  0.0009187
k=2: -20.479496  -0.304754  -0.0111995
k=3: 0.000000  0.000000  0.0000000
k=4: 18.962496  0.005644  0.0002074
k=5: 0.000000  0.000000  0.0000000
checks complete
```
